# The Hugenholtz-van Hove theorem for the uniform electron gas

Consider $N$ electrons of mass $m$ in a volume $V$ at zero temperature, with a uniform positive background that makes the system neutral. The ground state is taken to be uniform and unpolarized. The density is $n=N/V$, and $e$ denotes the ground-state energy per electron; the elementary charge is written $e_0$. With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me_0^2)$, the density parameter $r_s$ and the Fermi wavenumber $k_F$ are defined by

$$
n=\frac{3}{4\pi r_s^3a_0^3},\qquad k_F=(3\pi^2n)^{1/3}.
$$

The second relation says that a sphere of radius $k_F$, with two spin states per wavevector, holds $N$ labels: $2V(4\pi k_F^3/3)/(2\pi)^3=N$.

The Coulomb interaction has the Fourier transform $v(q)=e_0^2/(\varepsilon_0q^2)$. Its $q=0$ part is cancelled by the background, which sets the mean electrostatic potential to zero. It does not matter whether the background follows a small change of $N$. If it stays fixed at $N_b$ charges, and the interaction is given a long but finite range so that $v(0)$ is finite, the extra energy is $v(0)(N-N_b)^2/(2V)$. Its derivative, $v(0)(N-N_b)/V$, vanishes at neutrality. The volume is taken to infinity before the range.

The statement to be proved is that, for a normal Fermi liquid,

$$
\mu=e-\frac{r_s}{3}\frac{de}{dr_s}=\varepsilon(k_F),\qquad
\varepsilon(k_F)=\frac{\hbar^2k_F^2}{2m}+\Sigma(k_F,\mu),
$$

where $\mu$ is the chemical potential, $\varepsilon(k)$ the quasiparticle energy and $\Sigma$ the self-energy. The first equality is thermodynamics. The second connects a property of the whole ground state to the energy of one excitation.

For the first equality, write the ground-state energy as $E_0=Vn\,e(n)$. At fixed volume $dN=V\,dn$, so

$$
\mu=\left(\frac{\partial E_0}{\partial N}\right)_V=\frac{d(ne)}{dn}=e+n\frac{de}{dn}.
$$

Since $n\propto r_s^{-3}$, we have $dn/n=-3\,dr_s/r_s$, hence $n\,d/dn=-(r_s/3)\,d/dr_s$. This gives the stated form. The second term is the change in everyone's energy caused by the slightly higher density.

For the second equality, let $c^\dagger_{\mathbf k}$ create an electron of wavevector $\mathbf k$ and a given spin. Inserting complete sets of states with $N+1$ and $N-1$ electrons into the retarded Green function gives $G(k,\xi)=\int d\xi'\,A(k,\xi')/(\xi-\xi'+i0^+)$, where $\xi$ is an energy and

$$
\begin{aligned}
A(k,\xi)={}&\sum_j|\langle j,N{+}1|c^\dagger_{\mathbf k}|0,N\rangle|^2\,\delta\big(\xi-E_j(N{+}1)+E_0(N)\big)\\
&+\sum_j|\langle j,N{-}1|c_{\mathbf k}|0,N\rangle|^2\,\delta\big(\xi-E_0(N)+E_j(N{-}1)\big).
\end{aligned}
$$

The first sum describes addition of an electron, the second removal. No energy $E_j$ lies below the ground-state energy for the same number of electrons. Therefore

$$
\xi_{\rm add}\ge E_0(N{+}1)-E_0(N),\qquad
\xi_{\rm rem}\le E_0(N)-E_0(N{-}1).
$$

We assume that there is no gap, so that both bounds tend to $\mu$ in a large system. Addition then takes place at $\xi\ge\mu$ and removal at $\xi\le\mu$.

The normal-liquid assumption now enters. Low-lying states carry the same occupation labels as those of the free gas, one quasiparticle per electron, and in the ground state the labels fill the sphere of radius $k_F$. A label can be added just outside this sphere or removed just inside it. Each process appears in $A$ as a peak of finite weight, whose width becomes negligible compared with $|\varepsilon(k)-\mu|$ as $k\to k_F$. Just outside, the peak belongs to the addition spectrum. Its centre cannot lie below $\mu$, since a peak narrower than its distance from $\mu$ would then have its weight where addition is impossible. The same reasoning applies to removal inside. Thus

$$
\varepsilon(k)\ge\mu\quad(k\to k_F^+),\qquad
\varepsilon(k)\le\mu\quad(k\to k_F^-).
$$

If $\varepsilon(k)$ is continuous at $k_F$, both inequalities can hold only for $\varepsilon(k_F)=\mu$.

The self-energy is defined by $G^{-1}(k,\xi)=\xi-\hbar^2k^2/2m-\Sigma(k,\xi)$. A narrow peak is centred where the real part of $G^{-1}$ vanishes, and its width comes from the imaginary part of $\Sigma$. At the Fermi surface the width is zero, so $\Sigma(k_F,\mu)$ is real and $\mu=\hbar^2k_F^2/2m+\Sigma(k_F,\mu)$. This completes the proof under the stated assumptions. In a superconducting state, for example, a gap separates addition from removal at the former Fermi surface, and the continuity step is not available. A polarized gas has different Fermi wavenumbers for the two spins, so the single $k_F$ used here does not apply.

The same result can be read from the energy as a functional of the occupation labels $n_{\mathbf k\sigma}$. The quasiparticle energy is the energy cost of a label, $\varepsilon(k)=\partial E/\partial n_{\mathbf k\sigma}$. When electrons are added at fixed volume and the gas stays in its ground state, the Fermi sphere grows and the labels change only in a thin shell at its surface:

$$
dE_0=\sum_{\mathbf k\sigma}\varepsilon(k)\,dn_{\mathbf k\sigma}
=\varepsilon(k_F)\sum_{\mathbf k\sigma}dn_{\mathbf k\sigma}
=\varepsilon(k_F)\,dN .
$$

The response of all other electrons is already contained in the partial derivative. This form of the argument also applies to an approximate theory, provided that its quasiparticle energies are the derivatives of its own energy functional.

Hartree-Fock theory is such a case. We use a determinant of plane waves with $n_{\mathbf k\sigma}=1$ inside the Fermi sphere. The interaction operator is

$$
\hat U=\frac1{2V}\sum_{\mathbf q\ne0}v(q)\sum_{\mathbf k\mathbf p\sigma\sigma'}
c^\dagger_{\mathbf k+\mathbf q,\sigma}c^\dagger_{\mathbf p-\mathbf q,\sigma'}
c_{\mathbf p\sigma'}c_{\mathbf k\sigma}.
$$

Its expectation value needs the created states to be the same as the annihilated ones. The direct pairing requires $\mathbf q=0$, which is absent. The exchange pairing requires $\mathbf k+\mathbf q=\mathbf p$ and $\sigma=\sigma'$, and interchanging two fermion operators gives a minus sign. Hence

$$
E_{\rm HF}=\sum_{\mathbf k\sigma}\frac{\hbar^2k^2}{2m}n_{\mathbf k\sigma}
-\frac1{2V}\sum_\sigma\sum_{\mathbf k\ne\mathbf p}v(|\mathbf k-\mathbf p|)\,n_{\mathbf k\sigma}n_{\mathbf p\sigma}.
$$

In the derivative with respect to $n_{\mathbf k\sigma}$, the given label occurs in either factor of the double sum, which cancels the factor $1/2$. The plane waves themselves do not change, because momentum conservation fixes them. Thus $\varepsilon(k)=\hbar^2k^2/2m+\Sigma_x(k)$, with

$$
\Sigma_x(k)=-\frac{e_0^2}{\varepsilon_0}\int_{p<k_F}\frac{d^3p}{(2\pi)^3}\frac1{|\mathbf k-\mathbf p|^2}.
$$

This self-energy is real and independent of $\xi$, so the Hartree-Fock quasiparticles have no width. With $c$ the cosine of the angle between $\mathbf k$ and $\mathbf p$, the angular integral is

$$
\int_{-1}^{1}\frac{dc}{k^2+p^2-2kpc}=\frac1{kp}\ln\left|\frac{k+p}{k-p}\right|.
$$

The azimuth gives $2\pi$, and $2\pi/(2\pi)^3=1/(4\pi^2)$. Setting $k=yk_F$ and $p=xk_F$,

$$
\Sigma_x(k)=-\frac{e_0^2k_F}{4\pi^2\varepsilon_0}\,\frac1y\int_0^1dx\,x\ln\left|\frac{x+y}{x-y}\right|.
$$

An antiderivative of the integrand is

$$
\frac{x^2-y^2}{2}\ln\left|\frac{x+y}{x-y}\right|+xy .
$$

Indeed, differentiating the logarithm produces $-2y/(x^2-y^2)$, whose contribution $-y$ cancels the derivative of $xy$. The antiderivative is continuous at $x=y$ and vanishes at $x=0$. With the abbreviation $X=e_0^2k_F/(4\pi^2\varepsilon_0)$, the result is

$$
\Sigma_x(k)=-X\left[1+\frac{1-y^2}{2y}\ln\left|\frac{1+y}{1-y}\right|\right],
\qquad \Sigma_x(k_F)=-X.
$$

The last value follows because $(1-y)\ln|1-y|\to0$. Near the surface, with $\delta=|1-y|$, the bracket differs from 1 by a term of size $\delta\ln(2/\delta)$. This goes to zero, but its ratio to $\delta$ diverges. The Hartree-Fock energy is therefore continuous at $k_F$ with an infinite slope. The slope is an artefact of unscreened exchange and violates the usual picture of a finite quasiparticle velocity, but the theorem needs only continuity.

Now compute the energy per electron. The mean of $y^2$ over the sphere is $3\int_0^1y^4dy=3/5$, so the kinetic part is $\tfrac35E_F$ with $E_F=\hbar^2k_F^2/2m$. The exchange part is half the mean of $\Sigma_x$, since the double sum with its factor $1/2$ counts each pair once, while the sum of the self-energies counts it twice:

$$
e_x=\frac12\,3\int_0^1dy\,y^2\Sigma_x
=-\frac{3X}{2}\left[\frac13+\frac12\int_0^1dy\,(y-y^3)\ln\frac{1+y}{1-y}\right].
$$

The antiderivative above, with its $y$ set to 1, gives $\int_0^1y\ln[(1+y)/(1-y)]dy=1$. For the cubic term, integrate by parts with $(y^4-1)/4$ as the antiderivative of $y^3$. The boundary terms vanish, and

$$
\int_0^1dy\,y^3\ln\frac{1+y}{1-y}
=\int_0^1dy\,\frac{1-y^4}{4}\,\frac{2}{1-y^2}
=\int_0^1dy\,\frac{1+y^2}{2}=\frac23 .
$$

The bracket in $e_x$ is thus $\tfrac13+\tfrac12(1-\tfrac23)=\tfrac12$, and

$$
e_{\rm HF}=\frac35E_F-\frac34X
=\frac{3\hbar^2k_F^2}{10m}-\frac{3e_0^2k_F}{16\pi^2\varepsilon_0}.
$$

Because $k_F\propto n^{1/3}$, the operation $n\,d/dn$ multiplies the first term by $2/3$ and the second by $1/3$. The theorem is then verified directly:

$$
\mu_{\rm HF}=\frac35\left(1+\frac23\right)E_F-\frac34\left(1+\frac13\right)X
=E_F-X=\varepsilon_{\rm HF}(k_F).
$$

At high density the kinetic term dominates, and the ratio $\mu/E_F=1-X/E_F$ tends to 1, because $X\propto k_F$ while $E_F\propto k_F^2$. The difference $\mu-E_F=-X$ itself grows in magnitude.

The exchange energy can also be found in real space, which gives an independent numerical check. The one-spin density matrix at separation $r$ is

$$
\rho(r)=\int_{k<k_F}\frac{d^3k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf r}
=\frac1{2\pi^2r}\int_0^{k_F}dk\,k\sin kr
=\frac{3n}{2}\frac{j_1(k_Fr)}{k_Fr},
$$

where $j_1(x)=(\sin x-x\cos x)/x^2$. Exchange lowers the pair density of each spin by $\rho^2$. Summing over two spins and dividing by $n$ gives the density missing around an electron, so that

$$
n_x(r)=-\frac{9n}{2}\left[\frac{j_1(k_Fr)}{k_Fr}\right]^2,\qquad
e_x=\frac12\int d^3r\,\frac{e_0^2}{4\pi\varepsilon_0r}\,n_x(r).
$$

Take the model gas at $r_s=4$, where $n=2.517\times10^{28}\ \mathrm{m^{-3}}$ and $k_F=9.067\times10^9\ \mathrm{m^{-1}}$. The free Fermi energy is $E_F=3.132$ eV. The kinetic energy per electron is $1.879$ eV, and the exchange hole gives $e_x=-3.117$ eV, so $e=-1.238$ eV. Since the two parts scale as $r_s^{-2}$ and $r_s^{-1}$,

$$
\frac{de}{dr_s}=\frac{-2(1.879)+3.117}{4}\ \mathrm{eV}=-0.160\ \mathrm{eV}.
$$

The density term $-(r_s/3)\,de/dr_s$ is $0.214$ eV, and $\mu=-1.238+0.214=-1.024$ eV. The momentum-space integral gives $\Sigma_x(k_F)=-4.156$ eV, so $\varepsilon(k_F)=3.132-4.156=-1.024$ eV, or $-1.640\times10^{-19}$ J. The numerical check finds this agreement to within $2\times10^{-4}$ eV at $r_s=1$, 2, 4 and 6, with the energy differentiated numerically.

The mean quasiparticle energy of the occupied states is a different quantity. It is $1.88+2(-3.117)=-4.35$ eV, because it counts the exchange of each pair twice. Neither this mean nor $e$ gives the cost of adding an electron at $r_s=4$.

The difference between $\mu$ and $e$ is fixed by the pressure. With $E_0=Ne(n)$ and $(\partial n/\partial V)_N=-n/V$,

$$
P=-\left(\frac{\partial E_0}{\partial V}\right)_N=n^2\frac{de}{dn}=n(\mu-e),
$$

where the background changes volume together with the electrons. At nonzero density, $\mu=e$ precisely when $P=0$. In Hartree-Fock theory, setting $de/dk_F=0$ gives

$$
\frac{3\hbar^2k_F}{5m}=\frac{3e_0^2}{16\pi^2\varepsilon_0}
\quad\Longrightarrow\quad
k_F=\frac{5me_0^2}{16\pi^2\varepsilon_0\hbar^2}=\frac5{4\pi a_0}.
$$

This corresponds to $r_s=4.823$. There both $e$ and $\varepsilon(k_F)$ are $-1.292$ eV. At $r_s=4$ the gas is denser, $\mu$ exceeds $e$, and the pressure is positive.

A test with correlation can be made in the ring approximation. Let the interaction be $\lambda v$, with $\lambda$ raised from 0 to 1 at fixed density. The derivative of the ground-state energy is the expectation value of $\hat U$, which depends on density fluctuations. With $\rho_{\mathbf q}=\sum_{\mathbf p\sigma}c^\dagger_{\mathbf p-\mathbf q,\sigma}c_{\mathbf p\sigma}$, moving $c_{\mathbf k\sigma}$ next to $c^\dagger_{\mathbf k+\mathbf q,\sigma}$ gives $\hat U=\frac1{2V}\sum_{\mathbf q\ne0}v(q)\,(\rho^\dagger_{\mathbf q}\rho_{\mathbf q}-N)$. The term in $N$ does not depend on $\lambda$, and the fluctuation is $\langle\rho^\dagger_{\mathbf q}\rho_{\mathbf q}\rangle=\sum_j|\langle j|\rho_{\mathbf q}|0\rangle|^2$. For excitation energies $E_j$ above the ground state, the density response at imaginary frequency is

$$
\chi(q,i\omega)=-\frac1V\sum_j|\langle j|\rho_{\mathbf q}|0\rangle|^2\frac{2E_j}{E_j^2+\hbar^2\omega^2}.
$$

Since $\int d\omega\,2E_j/(E_j^2+\hbar^2\omega^2)=2\pi/\hbar$, the fluctuation per volume is $-\hbar\int(d\omega/2\pi)\chi$. The ring approximation lets electrons respond as free particles to the total potential, which gives $\chi_\lambda=\chi_0/(1-\lambda v\chi_0)$. Subtracting the $\lambda=0$ fluctuation, which accounts for exchange, leaves

$$
\begin{aligned}
E_c&=-\frac{\hbar V}{2}\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{d\omega}{2\pi}\int_0^1\!d\lambda\,v(\chi_\lambda-\chi_0)\\
&=\frac{\hbar V}{2}\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{d\omega}{2\pi}\,[\ln(1-v\chi_0)+v\chi_0].
\end{aligned}
$$

With $\Delta=\hbar^2(|\mathbf k+\mathbf q|^2-k^2)/2m$, the free response is

$$
\chi_0=\frac1V\sum_{\mathbf k\sigma}n_{\mathbf k\sigma}\left[\frac1{i\hbar\omega-\Delta}-\frac1{i\hbar\omega+\Delta}\right]
=-\frac1V\sum_{\mathbf k\sigma}n_{\mathbf k\sigma}\frac{2\Delta}{\Delta^2+\hbar^2\omega^2}.
$$

This follows from the formula for $\chi$. In the free gas each excited state moves one electron from an occupied to an empty plane wave. By inversion symmetry the move can be taken as $\mathbf k\to\mathbf k+\mathbf q$, with weight $n_{\mathbf k\sigma}(1-n_{\mathbf k+\mathbf q,\sigma})$ and energy $\Delta$. Under $\mathbf k\to-\mathbf k-\mathbf q$ the product $n_{\mathbf k\sigma}n_{\mathbf k+\mathbf q,\sigma}$ is unchanged while $\Delta$ changes sign, so the product term drops out of the sum. This expression is linear in the occupations. The derivative of the bracket in $E_c$ with respect to $\chi_0$ is $-(W-v)$, where $W=v/(1-v\chi_0)$ is the screened interaction. The chain rule therefore gives, at the surface,

$$
\frac{\partial E_c}{\partial n_{\mathbf k\sigma}}\bigg|_{k_F}
=\hbar\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{d\omega}{2\pi}\,(W-v)\frac{\Delta}{\Delta^2+\hbar^2\omega^2}
\equiv\Sigma_c(k_F).
$$

This is also the correlation part of the self-energy obtained by replacing $v$ with $W$ in exchange. At the free Fermi energy the free Green function is $G_0=1/(i\hbar\omega-\Delta)$, and exchange can be written as $-\hbar\int\!\int vG_0$, with the frequency integral selecting occupied states. Replacing $v$ by $W-v$ gives the correlation part. The imaginary part of $G_0$ is odd in $\omega$ and cancels, while its real part, $-\Delta/(\Delta^2+\hbar^2\omega^2)$, reproduces the formula.

With $e_c=E_c/N$, the functional argument requires $e_c-(r_s/3)\,de_c/dr_s=\Sigma_c(k_F)$. At $r_s=4$, the energy integral gives $e_c=-1.274$ eV and $de_c/dr_s=0.136$ eV, so the left side is $-1.274-0.181=-1.455$ eV. The separate self-energy integral gives $-1.455$ eV. At $r_s=2$ both sides are $-1.892$ eV. The numerical check confirms the equality at $r_s=1$, 2 and 4 to within $2\times10^{-4}$ of $|\Sigma_c(k_F)|$.

Adding this term to the Hartree-Fock value at $r_s=4$ gives $\mu=-1.024-1.455=-2.479$ eV. This is the ring-approximation result, without second-order exchange and higher non-ring terms. The self-energy here is evaluated at the free Fermi energy, as the derivative of the functional demands. Evaluating it at a shifted energy while keeping $G_0$ unchanged would define another approximation, for which this derivation does not guarantee the theorem.

## What the check program prints

The Python program itself is not reproduced here. It printed:

```
Bohr radius = 5.291772e-11 m
rs = 4.0 (dimensionless)
density n = 2.51726e+28 m^-3
Fermi wavenumber kF = 9.06671e+09 m^-1
Hartree-Fock at this rs:
  free Fermi energy = 3.1320 eV
  kinetic energy per electron = 1.8792 eV
  exchange energy per electron = -3.1168 eV
  e = -1.2376 eV
  de/drs = -0.1604 eV
  -(rs/3) de/drs = 0.2139 eV
  mu from e(rs) = -1.0238 eV
  mu from d(ne)/dn = -1.0238 eV
  exchange self-energy at kF = -4.1558 eV
  quasiparticle energy at kF = -1.0238 eV
  same, in joule = -1.6403e-19 J
  mean quasiparticle energy = -4.3545 eV
Hartree-Fock at zero pressure:
  rs = 4.823 (dimensionless)
  e = -1.292 eV
  quasiparticle energy at kF = -1.292 eV
Ring correlation at rs = 2.0:
  e_c = -1.6817 eV
  de_c/drs = 0.3154 eV
  mu_c from e_c(rs) = -1.8920 eV
  self-energy at kF = -1.8920 eV
  HF + ring mu = 2.3245 eV
Ring correlation at rs = 4.0:
  e_c = -1.2736 eV
  de_c/drs = 0.1360 eV
  mu_c from e_c(rs) = -1.4550 eV
  self-energy at kF = -1.4550 eV
  HF + ring mu = -2.4787 eV
OK
```
